# Effective masses normal to a Bragg plane for nearly free electrons: a program that tests the result

```python
"""
Result under test: at a Bragg plane, the two-plane-wave model gives
    m/m* = 1 + 2 E0/|V|  (upper edge),   m/m* = 1 - 2 E0/|V|  (lower edge)
for motion normal to the plane.
G  : reciprocal lattice vector;  V : Fourier component V_G of the potential
E0 : free-electron energy at G/2;  q : distance from the plane along G
m* : effective mass, m : free-electron mass
Masses are obtained from finite differences of diagonalized Hamiltonians.
"""
import numpy as np
from scipy import constants as const


def second_derivative(func, h):
    """Five-point second derivative at zero."""
    return (-func(2*h) + 16*func(h) - 30*func(0.0)
            + 16*func(-h) - func(-2*h)) / (12*h**2)


def chain_bands(q, G, harmonics, kinetic, pairs):
    """Energies from 2*pairs plane waves with wave vectors q + (n + 1/2) G.
    harmonics[j-1] is the potential component at j*G; kinetic = hbar^2/2m."""
    n = np.arange(-pairs, pairs)
    H = np.diag(kinetic*(q + (n + 0.5)*G)**2).astype(complex)
    for j, value in enumerate(harmonics, start=1):
        if j < len(n):
            H += np.diag(np.full(len(n) - j, value), -j)
            H += np.diag(np.full(len(n) - j, np.conj(value)), j)
    return np.linalg.eigvalsh(H)


def inverse_masses(G, harmonics, kinetic, pairs):
    """m/m* at the lower and upper edge of the first gap."""
    h = 0.01*abs(harmonics[0])/(kinetic*G)
    return np.array([
        second_derivative(
            lambda q: chain_bands(q, G, harmonics, kinetic, pairs)[band], h)
        / (2*kinetic) for band in (0, 1)])


# --- Three-dimensional two-wave model, oblique G, complex V, atomic units ---
G3 = np.array([1.1, -0.4, 0.7])
V3 = 0.06*np.exp(0.9j)
G3_length = np.linalg.norm(G3)
normal = G3/G3_length
parallel = np.cross(normal, [0.0, 0.0, 1.0])
parallel /= np.linalg.norm(parallel)
point = G3/2 + 0.5*parallel
E0_3 = np.dot(G3/2, G3/2)/2


def two_wave_3d(k):
    H = np.array([[np.dot(k, k)/2, V3],
                  [np.conj(V3), np.dot(k - G3, k - G3)/2]])
    return np.linalg.eigvalsh(H)


step3 = 0.01*2*abs(V3)/G3_length
diagonal = (normal + parallel)/np.sqrt(2)
for band, sign in ((0, -1), (1, 1)):
    c_normal, c_parallel, c_diagonal = [
        second_derivative(lambda s: two_wave_3d(point + s*u)[band], step3)
        for u in (normal, parallel, diagonal)]
    assert abs(c_normal - (1 + sign*2*E0_3/abs(V3))) < 1e-5
    assert abs(c_parallel - 1) < 1e-5
    # A mixed derivative would spoil this average.
    assert abs(c_diagonal - (c_normal + c_parallel)/2) < 1e-5
edges3 = two_wave_3d(point)
assert np.allclose(edges3, E0_3 + 0.5**2/2 + np.array([-1, 1])*abs(V3),
                   atol=1e-12)

# --- Momentum coupling between the two standing waves at the edges ---
H_edge = np.array([[E0_3, V3], [np.conj(V3), E0_3]])
edge_energy, edge_state = np.linalg.eigh(H_edge)
p_operator = np.diag([G3_length/2, -G3_length/2])
p_coupling = abs(edge_state[:, 0].conj() @ p_operator @ edge_state[:, 1])
repulsion = 2*p_coupling**2/(edge_energy[1] - edge_energy[0])
assert abs(p_coupling - G3_length/2) < 1e-12
assert abs(1 + repulsion - second_derivative(
    lambda s: two_wave_3d(point + s*normal)[1], step3)) < 1e-5

# --- Many plane waves: corrections, in units with E0 = 1 (G = 2) ---
v = 0.05
low, up = inverse_masses(2.0, [v], 1.0, 6)
cosine_coefficient = ((up - low)/2 - 2/v)/v
assert abs(cosine_coefficient - 5/32) < 0.002
assert abs((up + low)/2 - 1) < v**2
# Equal first and second harmonics: shift of order one, cured by the true gap.
low2, up2 = inverse_masses(2.0, [v, v], 1.0, 6)
levels2 = chain_bands(0.0, 2.0, [v, v], 1.0, 6)
half_gap2 = (levels2[1] - levels2[0])/2
shift_up = up2 - (1 + 2/v)
shift_low = low2 - (1 - 2/v)
rest_up = up2 - (1 + 2/half_gap2)
rest_low = low2 - (1 - 2/half_gap2)
assert abs(shift_up - 0.5) < 0.03 and abs(shift_low + 0.5) < 0.03
assert abs(rest_up) < 0.02 and abs(rest_low) < 0.02
assert abs(half_gap2/v - (1 - v/4)) < v**2

# --- Worked example in eV and angstrom ---
kinetic = const.hbar**2/(2*const.m_e)/const.e*1e20
spacing, V = 4.0, 0.5
G = 2*np.pi/spacing
E0 = kinetic*(G/2)**2
q_c = V/(kinetic*G)
edges = chain_bands(0.0, G, [V], kinetic, 1)
numeric = inverse_masses(G, [V], kinetic, 1)
formula = np.array([1 - 2*E0/V, 1 + 2*E0/V])
assert np.allclose(numeric, formula, atol=1e-5)
full = inverse_masses(G, [V], kinetic, 6)
assert np.max(np.abs(full - formula)) < 0.05
half_V = inverse_masses(G, [V/2], kinetic, 1)
assert np.allclose(half_V, [1 - 4*E0/V, 1 + 4*E0/V], atol=1e-5)

print("Model parameters and free-electron values")
print(f"plane spacing = {spacing:.1f} angstrom")
print(f"V_G = {V:.2f} eV")
print(f"hbar^2/2m = {kinetic:.4f} eV angstrom^2")
print(f"G = {G:.4f} 1/angstrom")
print(f"G/2 = {G/2:.4f} 1/angstrom")
print(f"E0 = {E0:.4f} eV")
print(f"2 E0/|V_G| = {2*E0/V:.4f} (no unit)")
print("Two-wave model")
print(f"lower edge = {edges[0]:.4f} eV")
print(f"upper edge = {edges[1]:.4f} eV")
print(f"gap = {edges[1] - edges[0]:.4f} eV")
for name, i in (("lower", 0), ("upper", 1)):
    print(f"{name} m/m*, formula = {formula[i]:.4f} (no unit)")
    print(f"{name} m/m*, finite differences = {numeric[i]:.4f} (no unit)")
    print(f"{name} m*/m = {1/formula[i]:.4f} (no unit)")
print(f"q_c = 2|V_G|/G in atomic units = {q_c:.4f} 1/angstrom")
print("Error of the parabola, upper band (exact minus parabola)")
for u in (0.2, 1.0):
    q = u*q_c
    exact = chain_bands(q, G, [V], kinetic, 1)
    parabola = edges + kinetic*q**2*formula
    error = exact - parabola
    quartic = -V*u**4/8
    if u < 0.5:
        assert abs(error[1]/quartic - 1) < 0.03
        assert abs(error[0]/quartic + 1) < 0.03
    print(f"q/q_c = {u:.1f}: exact energy = {exact[1]:.5f} eV")
    print(f"q/q_c = {u:.1f}: parabola = {parabola[1]:.5f} eV")
    print(f"q/q_c = {u:.1f}: error = {error[1]:.6f} eV")
    print(f"q/q_c = {u:.1f}: quartic term = {quartic:.6f} eV")
print(f"Two-wave model with V_G = {V/2:.2f} eV")
print(f"lower m*/m = {1/half_V[0]:.4f} (no unit)")
print(f"upper m*/m = {1/half_V[1]:.4f} (no unit)")
print(f"Pure cosine potential, 12 plane waves, V_G = {V:.2f} eV")
print(f"lower m/m* = {full[0]:.4f}, m*/m = {1/full[0]:.4f} (no unit)")
print(f"upper m/m* = {full[1]:.4f}, m*/m = {1/full[1]:.4f} (no unit)")
print(f"predicted size of change in m/m* = {5*V/E0/32:.4f} (no unit)")
print(f"Correction tests at V_G/E0 = {v:.2f}")
print(f"cosine coefficient, computed = {cosine_coefficient:.5f} (no unit)")
print(f"cosine coefficient, 5/32 = {5/32:.5f} (no unit)")
print("With V_2G = V_G: change of m/m* from the two-wave formula")
print(f"lower = {shift_low:.4f}, upper = {shift_up:.4f} (no unit)")
print("Same, after |V_G| is replaced by the true half-gap")
print(f"lower = {rest_low:.4f}, upper = {rest_up:.4f} (no unit)")
print("every check passed")
```

It prints:

```
Model parameters and free-electron values
plane spacing = 4.0 angstrom
V_G = 0.50 eV
hbar^2/2m = 3.8100 eV angstrom^2
G = 1.5708 1/angstrom
G/2 = 0.7854 1/angstrom
E0 = 2.3502 eV
2 E0/|V_G| = 9.4008 (no unit)
Two-wave model
lower edge = 1.8502 eV
upper edge = 2.8502 eV
gap = 1.0000 eV
lower m/m*, formula = -8.4008 (no unit)
lower m/m*, finite differences = -8.4008 (no unit)
lower m*/m = -0.1190 (no unit)
upper m/m*, formula = 10.4008 (no unit)
upper m/m*, finite differences = 10.4008 (no unit)
upper m*/m = 0.0961 (no unit)
q_c = 2|V_G|/G in atomic units = 0.0835 1/angstrom
Error of the parabola, upper band (exact minus parabola)
q/q_c = 0.2: exact energy = 2.86115 eV
q/q_c = 0.2: parabola = 2.86125 eV
q/q_c = 0.2: error = -0.000098 eV
q/q_c = 0.2: quartic term = -0.000100 eV
q/q_c = 1.0: exact energy = 3.08389 eV
q/q_c = 1.0: parabola = 3.12678 eV
q/q_c = 1.0: error = -0.042893 eV
q/q_c = 1.0: quartic term = -0.062500 eV
Two-wave model with V_G = 0.25 eV
lower m*/m = -0.0562 (no unit)
upper m*/m = 0.0505 (no unit)
Pure cosine potential, 12 plane waves, V_G = 0.50 eV
lower m/m* = -8.4352, m*/m = -0.1186 (no unit)
upper m/m* = 10.4324, m*/m = 0.0959 (no unit)
predicted size of change in m/m* = 0.0332 (no unit)
Correction tests at V_G/E0 = 0.05
cosine coefficient, computed = 0.15620 (no unit)
cosine coefficient, 5/32 = 0.15625 (no unit)
With V_2G = V_G: change of m/m* from the two-wave formula
lower = -0.5036, upper = 0.5028 (no unit)
Same, after |V_G| is replaced by the true half-gap
lower = 0.0050, upper = -0.0058 (no unit)
every check passed
```
